SOLUTION KEY: THE LORENZ NUMBER AT FINITE TEMPERATURE

QUESTION

Electrons carry charge and heat through a conductor whose transport function is Σ(E). Derive the leading finite-temperature correction to the Sommerfeld value L₀ = (π²/3)(k/e)² of the Lorenz number. Apply the result to doped graphene with Σ proportional to E², and evaluate it for one temperature and one doping.

PREMISES AND CONVENTIONS

P1. The electron charge is −e with e > 0, k is the Boltzmann constant, and θ = kT. The energy E and the chemical potential μ are measured from the same local band reference. The symbol μ means the chemical potential at temperature T.

P2. The electrons obey the linearised, steady Boltzmann equation. Their scattering is elastic and is described by a relaxation time τ(E). The conductor is isotropic, so the velocity component v_z averages to zero at each energy.

P3. All gradients point along z. Heat carried by the lattice is not counted in κ.

P4. Σ(μ) > 0. Σ has four continuous derivatives for |E − μ| ≤ Δ, with some fixed Δ > 0. Outside this interval |Σ| is bounded by a polynomial in E.

P5. The Lorenz number is L = κ/(σT), where σ is measured at uniform temperature and κ at zero electric current. O(θⁿ) denotes a remainder bounded by a constant times θⁿ as θ → 0 at fixed μ.

STEP 1. CURRENTS

Let ε be the total energy of an electron, including its electrostatic energy −eφ, and let μ̃ = μ − eφ be the electrochemical potential. Both contain the same shift, so ε − μ̃ = E − μ. The local equilibrium distribution is

f = 1/{exp[(ε − μ̃)/kT] + 1}.

Between collisions ε is conserved. Following an electron, f therefore changes at the rate v_z (∂f/∂z) taken at fixed ε. The Boltzmann equation balances this rate against relaxation:

v_z (∂f/∂z) = −δf/τ, so δf = −τ v_z (∂f/∂z).

The distribution f itself carries no current, by P2. With g(E) the density of states, the electron number current per unit energy is

j(E) = g⟨v_z δf⟩ = −(Σ/e²)(∂f/∂z), where Σ(E) = e² g τ ⟨v_z²⟩.

The distribution depends on z through μ̃ and T. Differentiating f gives

∂f/∂μ̃ = −∂f/∂E and ∂f/∂T = [(E − μ)/T](−∂f/∂E).

Hence

∂f/∂z = (−∂f/∂E)[dμ̃/dz + (E − μ)(1/T)(dT/dz)].

Define the driving field G = (1/e) dμ̃/dz, which equals the electric field when μ is uniform. Define also the integrals

Kₙ = ∫ Σ(E)(E − μ)ⁿ(−∂f/∂E) dE.

The electric current is J = −e ∫ j dE. Each electron carries the heat E − μ, so the heat current is Q = ∫ (E − μ) j dE. Inserting j(E) gives

J = K₀ G + [K₁/(eT)] dT/dz,
Q = −(K₁/e) G − [K₂/(e²T)] dT/dz.

STEP 2. THE LORENZ NUMBER IN TERMS OF THE INTEGRALS

At uniform temperature J = K₀G, so σ = K₀.

At zero electric current the first equation gives G = −[K₁/(eTK₀)] dT/dz. The Seebeck coefficient, defined as S = G/(dT/dz) at J = 0, is therefore

S = −K₁/(eTK₀).

Inserting this G into Q, and using κ = −Q/(dT/dz), gives

κ = [K₂ − K₁²/K₀]/(e²T).

Division by σT yields

L = K₂/(e²T²K₀) − S².   (1)

The term −S² arises because κ is defined at zero electric current: the field G that stops the charge flow also reduces the heat flow.

Now set E = μ + θx. The thermal weight becomes

w(x) = −df/dx = exp(x)/[exp(x) + 1]² = 1/[4 cosh²(x/2)],

which is even in x. With

Iₙ = ∫ Σ(μ + θx) xⁿ w(x) dx over the whole line,

we have Kₙ = θⁿIₙ, and (1) becomes

L = (k/e)² [I₂/I₀ − (I₁/I₀)²].   (2)

STEP 3. MOMENTS OF THE THERMAL WEIGHT

Let Mₙ = ∫ xⁿ w(x) dx over the whole line. Odd moments vanish because w is even. M₀ is the drop of f from 1 to 0, so M₀ = 1.

For x > 0 the weight has the expansion

w(x) = sum over m ≥ 1 of (−1)^(m+1) m exp(−mx).

For even n ≥ 2 it may be integrated term by term, because the integrals of the absolute values add up to n! times the convergent sum of 1/mⁿ. Doubling the half-line integral gives

Mₙ = 2 n! × sum over m ≥ 1 of (−1)^(m+1)/mⁿ = 2 n! (1 − 2^(1−n)) ζ(n).

The last form follows by subtracting twice the even-m terms from the full sum ζ(n). With ζ(2) = π²/6 and ζ(4) = π⁴/90,

M₂ = π²/3 and M₄ = 7π⁴/15.

STEP 4. EXPANSION OF THE INTEGRALS

From here on Σ, Σ′, Σ″ and Σ‴ without an argument are taken at E = μ. For |x| ≤ Δ/θ, Taylor's theorem gives

Σ(μ + θx) = Σ + θxΣ′ + θ²x²Σ″/2 + θ³x³Σ‴/6 + r, with |r| ≤ Bθ⁴x⁴/24,

where B bounds the fourth derivative on the interval of P4. After multiplication by xⁿw(x) and integration, r contributes O(θ⁴).

For |x| > Δ/θ we use w(x) ≤ exp(−|x|). Both Σ and its Taylor polynomial are bounded by polynomials there. The outer region therefore contributes at most exp(−Δ/θ) times a finite sum of powers of θ and 1/θ. This vanishes faster than any power of θ, so the polynomial may be integrated over the whole line within the stated order.

Keeping the even moments gives

I₀ = Σ + (π²/6)θ²Σ″ + O(θ⁴),
I₁ = (π²/3)θΣ′ + O(θ³),
I₂ = (π²/3)Σ + (7π⁴/30)θ²Σ″ + O(θ⁴).

STEP 5. THE LEADING CORRECTION

Factor π²/3 out of I₂ and divide by I₀:

I₂/I₀ = (π²/3)[1 + (7π²/10)θ²Σ″/Σ][1 − (π²/6)θ²Σ″/Σ] + O(θ⁴).

The coefficients combine as 7/10 − 1/6 = 8/15, so

I₂/I₀ = (π²/3)[1 + (8π²/15)θ²Σ″/Σ] + O(θ⁴).

For the other term,

(I₁/I₀)² = (π⁴/9)θ²(Σ′/Σ)² + O(θ⁴).

Insert both into (2) and divide by L₀ = (π²/3)(k/e)²:

L/L₀ = 1 + π²(kT)² [(8/15) Σ″/Σ − (1/3)(Σ′/Σ)²] + O((kT)⁴).   (3)

This is the required result. By (1), its second term is −S²/L₀ to order (kT)². The corresponding Seebeck coefficient is

S = −(π²/3)(k/e) kT Σ′/Σ + O((kT)³).

Check with a linear transport function. For Σ proportional to E at E > 0, Σ = 0 at E < 0, and μ > 0, we have Σ″ = 0 and Σ′/Σ = 1/μ at E = μ. Equation (3) then gives L/L₀ = 1 − (π²/3)(kT/μ)² to this order.

STEP 6. DOPED GRAPHENE

Model. The bands form cones |E| = ħvq, with constant speed v and wave number q measured from the cone centre. They have fourfold spin and valley degeneracy and are extended to all energies. The Dirac point lies at E = 0, and μ > 0. The relaxation time is assumed to be τ = A|E| with a constant A > 0. Conductivities are sheet quantities; the sheet thickness would cancel in κ/σ.

The number of states per area between the Dirac point and |E| is

4πq²/(2π)² = q²/π = E²/(πħ²v²).

Its derivative with respect to |E| is the density of states g = 2|E|/(πħ²v²). In two dimensions ⟨v_z²⟩ = v²/2, so

Σ(E) = e² g τ v²/2 = CE², with C = e²A/(πħ²).

This holds in both bands. At E = μ it gives Σ′/Σ = 2/μ and Σ″/Σ = 2/μ². The bracket in (3) becomes

(16/15 − 4/3)/μ² = −(4/15)/μ²,

and therefore

L/L₀ = 1 − (4π²/15)(kT/μ)² + O((kT/μ)⁴).   (4)

The curvature term raises L and the Seebeck term lowers it. The Seebeck term is larger, so the leading correction is negative.

STEP 7. CLOSED FORM FOR THE SAME MODEL

Since Σ = CE² is a quadratic polynomial on the whole energy line, its Taylor series ends at second order and Step 4 leaves no remainder:

I₀ = C(μ² + π²θ²/3),
I₁ = (2π²/3)Cμθ,
I₂ = C(π²μ²/3 + 7π⁴θ²/15).

Write p = π²(kT/μ)². Equation (2) then gives

L/L₀ = (1 + 7p/5)/(1 + p/3) − (4p/3)/(1 + p/3)².

Over the common denominator this is

L/L₀ = (1 + 2p/5 + 7p²/15)/(1 + p/3)².   (5)

Subtracting the first-order expression 1 − 4p/15 from (5) leaves

(8p²/15 + 4p³/135)/(1 + p/3)².   (6)

This remainder is positive and begins at order p². It confirms the coefficient in (4) and shows that, in this model, (4) without its remainder lies below the full value for every p > 0.

The sign of the full deviation follows from

1 − L/L₀ = (4p/15)(1 − 4p/3)/(1 + p/3)².

Thus L lies below L₀ for 0 < p < 3/4.

STEP 8. NUMERICAL ILLUSTRATION

Take T = 300 K and an assumed chemical potential μ = 0.4 eV above the Dirac point. Then

kT = 25.9 meV,
kT/μ = 0.0646,
p = 0.0412.

The two contributions to L/L₀ − 1 in first order are

curvature term: 16p/15 = 0.0440,
Seebeck term: −4p/3 = -0.0550.

Their sum is −4p/15 = -0.0110. The Seebeck coefficient in the same order is

S = −(2π²/3)(k/e)(kT/μ) = −3.66 × 10⁻⁵ V/K.

With L₀ = 2.443 × 10⁻⁸ V²/K², equation (4) without its remainder gives

L/L₀ = 0.9890,
L = 2.416 × 10⁻⁸ V²/K².

The closed form (5) gives

L/L₀ = 0.9899,
L = 2.418 × 10⁻⁸ V²/K².

The difference between the two ratios is 8.8 × 10⁻⁴, as given by (6). For this model sheet the Lorenz number is therefore lower than the Sommerfeld value by 1.01 percent, against 1.10 percent from the leading correction.